# Image quadrupole coupling in a tetragonal supercell with zero Madelung energy: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: for a point charge in a tetragonal cell (a, a, c) with a
uniform neutralizing background, the image potential at the charge vanishes at
c/a = 3A/pi, A = -4 zeta(1/2) beta(1/2). A traceless image field gradient
T_zz = [-S3 + 8 pi^2/(9A)]/a^3 per unit charge, S3 = 4 zeta(3/2) beta(3/2),
survives there and couples to a defect quadrupole as q*T_zz*Theta_zz/2.

Symbols: kappa = c/a; psi = periodic potential of a unit charge (zero cell
average) minus 1/r; M_ij = second moments of the defect charge;
Theta_zz = M_zz - (M_xx + M_yy)/2; lengths in units of a unless named _nm.
Gaussian units for psi; energies in eV use e^2/(4 pi eps0) in eV nm.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erf, erfc

pi = np.pi


def nonzero_triples(limits):
    axes = [np.arange(-int(n), int(n) + 1) for n in limits]
    grid = np.stack(np.meshgrid(*axes, indexing="ij"), axis=-1).reshape(-1, 3)
    return grid[np.any(grid != 0, axis=1)]


def psi_ewald(position, kappa, split=1.0):
    """Image kernel by an Ewald sum; the result must not depend on split."""
    position = np.asarray(position, float)
    cell = np.array([1.0, 1.0, kappa])
    eta = split * np.sqrt(pi) / kappa ** (1 / 3)
    sites = nonzero_triples(np.ceil(6.5 / (eta * cell)) + 1) * cell
    distance = np.linalg.norm(sites - position, axis=1)
    waves = 2 * pi * nonzero_triples(np.ceil(13 * eta * cell / (2 * pi))) / cell
    g2 = np.sum(waves**2, axis=1)
    r = np.linalg.norm(position)
    own = 2 * eta / np.sqrt(pi) if r < 1e-12 else erf(eta * r) / r
    real = np.sum(erfc(eta * distance) / distance)
    recip = np.sum(np.exp(-g2 / (4 * eta**2)) / g2 * np.cos(waves @ position))
    return real - own + 4 * pi / kappa * recip - pi / (eta**2 * kappa)


def square_lattice_sum(s):
    """Sum over nonzero integer pairs of (m^2+n^2)^(-s), continued in s."""
    s = mp.mpf(s)
    beta = 4 ** (-s) * (mp.zeta(s, mp.mpf(1) / 4) - mp.zeta(s, mp.mpf(3) / 4))
    return float(4 * mp.zeta(s) * beta)


A = -square_lattice_sum(0.5)
S3 = square_lattice_sum(1.5)


def layer_formulas(kappa):
    """Derived psi(0), psi_xx, psi_zz from the sum over charged planes."""
    n = int(6 / kappa) + 2
    m1, m2 = np.meshgrid(np.arange(-n, n + 1), np.arange(-n, n + 1))
    g = 2 * pi * np.sqrt(m1**2 + m2**2).ravel()
    g = g[g > 0]
    damp = np.exp(-g * kappa) / (-np.expm1(-g * kappa))
    potential = -A + pi * kappa / 3 + np.sum(4 * pi / g * damp)
    other = np.sum(4 * pi * g * damp)
    return potential, S3 / 2 - other / 2, -S3 + 4 * pi / kappa + other


def curvature(axis, kappa, h=0.01):
    """Second derivative of the even function psi at the origin."""
    step = np.zeros(3)
    step[axis] = h
    f0, f1, f2 = [psi_ewald(k * step, kappa) for k in (0, 1, 2)]
    return (-2 * f2 + 32 * f1 - 30 * f0) / (12 * h**2)


# Potential and gradient: Ewald sums against the plane-sum formulas
for kappa in (0.7, 1.0, 2.0, 3.7):
    potential, pxx, pzz = layer_formulas(kappa)
    assert abs(psi_ewald([0, 0, 0], kappa, 0.8) - potential) < 1e-9
    assert abs(psi_ewald([0, 0, 0], kappa, 1.2) - potential) < 1e-9
    # tolerance: fourth-order finite-difference error
    assert abs(curvature(0, kappa) - pxx) < 1e-4
    assert abs(curvature(2, kappa) - pzz) < 1e-4

# Exactly two zeros, and convexity in kappa
scan = np.linspace(0.15, 6.0, 118)
values = np.array([psi_ewald([0, 0, 0], k) for k in scan])
assert np.sum(values[1:] * values[:-1] < 0) == 2
assert np.all(np.diff(values, 2) > -1e-10)
root_long = brentq(lambda k: psi_ewald([0, 0, 0], k), 3, 5, xtol=1e-12)
root_flat = brentq(lambda k: psi_ewald([0, 0, 0], k), 0.15, 0.5, xtol=1e-12)
kappa0 = 3 * A / pi
assert abs(root_long - kappa0) < 1e-8

# Traceless gradient: closed form against a direct, smoothly cut lattice sum
T_closed = -S3 + 8 * pi**2 / (9 * A)
cut = 20.0
R = nonzero_triples([45, 45, np.ceil(45 / kappa0)]) * np.array([1, 1, kappa0])
d = np.linalg.norm(R, axis=1)
T_direct = np.sum((3 * R[:, 2]**2 - d**2) / d**5 * np.exp(-(d / cut)**4))
assert abs(T_direct - T_closed) < 1e-3  # finite cutoff radius
_, pxx0, pzz0 = layer_formulas(kappa0)
_, pxx_cube, pzz_cube = layer_formulas(1.0)
T_cube = pzz_cube - 4 * pi / 3
assert abs(T_cube) < 1e-9


def multipole_energy(q, dipole, M, kappa):
    """Image energy through second order, M = second-moment matrix."""
    potential, pxx, pzz = layer_formulas(kappa)
    T = pzz - 4 * pi / (3 * kappa)
    theta = M[2, 2] - (M[0, 0] + M[1, 1]) / 2
    iso = 2 * pi * q * np.trace(M) / (3 * kappa)
    dip = -0.5 * (pxx * (dipole[0]**2 + dipole[1]**2) + pzz * dipole[2]**2)
    return 0.5 * q**2 * potential + iso + 0.5 * q * T * theta + dip


def pair_sum_energy(charges, points, kappa):
    return 0.5 * sum(qi * qj * psi_ewald(ri - rj, kappa)
                     for qi, ri in zip(charges, points)
                     for qj, rj in zip(charges, points))


# A generic cluster: halving its size must divide the remainder by 2^4
charges = np.array([1.0, -0.5, 0.8, 0.3])
shape = np.array([[0.9, 0.2, -0.4], [-0.3, 0.7, 0.5],
                  [0.1, -0.6, 1.0], [-0.8, -0.1, -0.7]])
for kappa in (1.6, kappa0):
    remainder = []
    for size in (0.04, 0.02):
        pts = size * shape
        M = np.einsum("n,ni,nj->ij", charges, pts, pts)
        approx = multipole_energy(charges.sum(), charges @ pts, M, kappa)
        remainder.append(pair_sum_energy(charges, pts, kappa) - approx)
    assert 14 < remainder[0] / remainder[1] < 18


def cavity_factor(eps):
    """Outer quadrupole field, empty cavity over uniform medium, radial grid."""
    h = 0.005
    i = np.arange(-500, 500)
    t = (i + 0.5) * h
    r = np.exp(t)
    e = np.where(t < 0, 1.0, eps)
    face = 2 * e[1:] * e[:-1] / (e[1:] + e[:-1]) * np.exp(i[1:] * h) / h**2
    band = np.zeros((3, len(t)))
    band[0, 2:] = face[1:]
    band[2, :-2] = face[:-1]
    band[1, 1:-1] = -(face[1:] + face[:-1]) - 6 * e[1:-1] * r[1:-1]
    band[1, 0] = band[1, -1] = 1.0
    rhs = np.zeros(len(t))
    rhs[0] = r[0]**-3
    u = solve_banded((1, 1), band, rhs)
    k = np.argmin(abs(r - 2))
    return eps * u[k] * r[k]**3


# Worked example: round parameters, rough regime of magnesium oxide
spacing_nm = 0.42
eps_static, eps_clamped = 10.0, 3.0
a_nm = 3 * spacing_nm
c_nm = kappa0 * a_nm
q_total = 2.0
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e9      # eV nm
unit_meV = 1e3 * coulomb / (eps_static * a_nm)
s = spacing_nm / a_nm
moment = q_total * s**2 / 4
M_z, M_x = np.diag([0, 0, moment]), np.diag([moment, 0, 0])
zero = np.zeros(3)
Ez = unit_meV * multipole_energy(q_total, zero, M_z, kappa0)
Ex = unit_meV * multipole_energy(q_total, zero, M_x, kappa0)
iso_meV = unit_meV * 2 * pi * q_total * moment / (3 * kappa0)
quad_z = unit_meV * 0.5 * q_total * T_closed * moment
quad_x = unit_meV * 0.5 * q_total * T_closed * (-moment / 2)
assert abs(Ez - iso_meV - quad_z) < 1e-5
assert abs(Ex - iso_meV - quad_x) < 1e-5


def full_pair(axis, kappa):
    pts = np.zeros((2, 3))
    pts[0, axis], pts[1, axis] = s / 2, -s / 2
    return unit_meV * pair_sum_energy([1.0, 1.0], pts, kappa)


Fz, Fx = full_pair(2, kappa0), full_pair(0, kappa0)
# tolerance: omitted fourth order, relative size about (spacing/a)^2
assert abs(Ez / Fz - 1) < 0.2 and abs(Ex / Fx - 1) < 0.2
split_2, split_full = Ex - Ez, Fx - Fz


def point_meV(kappa):
    return unit_meV * 0.5 * q_total**2 * psi_ewald(zero, kappa)


kappa_real = 11 / 3
cube_edge_nm = a_nm * kappa0 ** (1 / 3)
cube_meV = (0.5 * q_total**2 * psi_ewald(zero, 1.0)
            * 1e3 * coulomb / (eps_static * cube_edge_nm))
factor = cavity_factor(eps_static)
assert abs(factor - 5 * eps_static / (3 * eps_static + 2)) < 3e-3  # grid error
gradient = q_total * T_closed * coulomb / (eps_static * a_nm**3)
kT_meV = 1e3 * const.k * 300 / const.e
elastic_dipole_eV, stiffness_GPa = 5.0, 300.0
stiffness = stiffness_GPa * 1e9 / const.e * 1e-27         # eV/nm^3
elastic_meV = 1e3 * elastic_dipole_eV**2 / (stiffness * a_nm**3)

print(f"A = -4 zeta(1/2) beta(1/2): {A:.6f}")
print(f"S3 = 4 zeta(3/2) beta(3/2): {S3:.6f}")
print(f"psi(0) of cube, units 1/a: {psi_ewald(zero, 1.0):.6f}")
print(f"elongated zero c/a, formula 3A/pi: {kappa0:.6f}")
print(f"elongated zero c/a, Ewald root: {root_long:.6f}")
print(f"flat-cell zero c/a, Ewald root: {root_flat:.6f}")
print(f"psi(0) at c/a = 3.72, units 1/a: {psi_ewald(zero, 3.72):.6f}")
print(f"psi_xx at elongated zero, units 1/a^3: {pxx0:.5f}")
print(f"psi_zz at elongated zero, units 1/a^3: {pzz0:.5f}")
print(f"background trace 4 pi a/c, units 1/a^3: {4*pi/kappa0:.5f}")
print(f"T_zz closed form, units 1/a^3: {T_closed:.5f}")
print(f"T_zz direct lattice sum, units 1/a^3: {T_direct:.5f}")
print(f"cluster remainder ratio on halving size: {remainder[0]/remainder[1]:.3f}")
print(f"example dopant spacing: {spacing_nm:.2f} nm")
print(f"example cell edge a: {a_nm:.2f} nm")
print(f"example cell height c: {c_nm:.3f} nm")
print(f"example total charge: {q_total:.0f} e")
print(f"static permittivity (rough): {eps_static:.0f}")
print(f"Coulomb constant e^2/(4 pi eps0): {coulomb:.5f} eV nm")
print(f"energy unit e^2/(4 pi eps0 eps a): {unit_meV:.3f} meV")
print(f"second moment along pair axis: {moment*a_nm**2:.4f} e nm^2")
print(f"screened traceless gradient, zz: {gradient:.4f} V/nm^2")
print(f"isotropic second-moment energy: {iso_meV:.2f} meV")
print(f"quadrupole coupling, pair along z: {quad_z:.2f} meV")
print(f"quadrupole coupling, pair along x: {quad_x:.2f} meV")
print(f"second-order total, pair along z: {Ez:.2f} meV")
print(f"second-order total, pair along x: {Ex:.2f} meV")
print(f"full image energy, pair along z: {Fz:.2f} meV")
print(f"full image energy, pair along x: {Fx:.2f} meV")
print(f"false splitting x minus z, second order: {split_2:.2f} meV")
print(f"false splitting x minus z, full kernel: {split_full:.2f} meV")
print(f"thermal energy at 300 K: {kT_meV:.2f} meV")
print(f"false population ratio z to x, 300 K: {np.exp(split_full/kT_meV):.1f}")
print(f"equal-volume cube edge: {cube_edge_nm:.3f} nm")
print(f"equal-volume cube point-charge energy: {cube_meV:.1f} meV")
print(f"point-charge energy at c/a = 3.72: {point_meV(3.72):.2f} meV")
print(f"3x3x11 cell c/a: {kappa_real:.4f}")
print(f"3x3x11 cell point-charge energy: {point_meV(kappa_real):.2f} meV")
print(f"3x3x11 full energy, pair along z: {full_pair(2, kappa_real):.2f} meV")
print(f"3x3x11 full energy, pair along x: {full_pair(0, kappa_real):.2f} meV")
print(f"clamped-ion permittivity (rough): {eps_clamped:.0f}")
print(f"full splitting, clamped ions: {split_full*eps_static/eps_clamped:.1f} meV")
print(f"cavity factor on quadrupole, radial solver: {factor:.3f}")
print(f"second-order splitting with cavity factor: {split_2*factor:.1f} meV")
print(f"elastic dipole (rough): {elastic_dipole_eV:.0f} eV")
print(f"elastic stiffness (rough): {stiffness_GPa:.0f} GPa")
print(f"elastic energy scale, dimensional, not an image sum: {elastic_meV:.1f} meV")
print("PASS")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 135, in <module>
    assert 14 < remainder[0] / remainder[1] < 18
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault was in the test cluster, not in the multipole formula: its fourth-order pair terms nearly cancel, so at sizes 0.04 and 0.02 the sixth-order terms still pull the remainder ratio well below 16 (a hand estimate gives about 13). The same cluster is now halved three times from 0.04 to 0.005, and the unchanged limits 14 to 18 apply to the last halving, where the sixth-order terms are small. The original pair of sizes is no longer held to those limits, but its ratio is still computed and printed, and a new assertion requires the ratios to come closer to 16 at each halving.

Repair:

```diff
@@ -122,16 +122,21 @@
 
 
-# A generic cluster: halving its size must divide the remainder by 2^4
+# A generic cluster: on halving its size the remainder ratio must approach 2^4.
+# Its fourth-order terms nearly cancel, so sixth order shows at larger sizes.
 charges = np.array([1.0, -0.5, 0.8, 0.3])
 shape = np.array([[0.9, 0.2, -0.4], [-0.3, 0.7, 0.5],
                   [0.1, -0.6, 1.0], [-0.8, -0.1, -0.7]])
+sizes = np.array([0.04, 0.02, 0.01, 0.005])
 for kappa in (1.6, kappa0):
     remainder = []
-    for size in (0.04, 0.02):
+    for size in sizes:
         pts = size * shape
         M = np.einsum("n,ni,nj->ij", charges, pts, pts)
         approx = multipole_energy(charges.sum(), charges @ pts, M, kappa)
         remainder.append(pair_sum_energy(charges, pts, kappa) - approx)
-    assert 14 < remainder[0] / remainder[1] < 18
+    remainder = np.array(remainder)
+    ratios = remainder[:-1] / remainder[1:]
+    assert 14 < ratios[-1] < 18
+    assert np.all(np.diff(abs(ratios - 16)) < 0)
 
 
@@ -217,5 +222,6 @@
 print(f"T_zz closed form, units 1/a^3: {T_closed:.5f}")
 print(f"T_zz direct lattice sum, units 1/a^3: {T_direct:.5f}")
-print(f"cluster remainder ratio on halving size: {remainder[0]/remainder[1]:.3f}")
+for big, small, ratio in zip(sizes[:-1], sizes[1:], ratios):
+    print(f"cluster remainder ratio, size {big:g} a to {small:g} a: {ratio:.3f}")
 print(f"example dopant spacing: {spacing_nm:.2f} nm")
 print(f"example cell edge a: {a_nm:.2f} nm")
```

The mended program passes:

```
A = -4 zeta(1/2) beta(1/2): 3.900265
S3 = 4 zeta(3/2) beta(3/2): 9.033622
psi(0) of cube, units 1/a: -2.837297
elongated zero c/a, formula 3A/pi: 3.724479
elongated zero c/a, Ewald root: 3.724479
flat-cell zero c/a, Ewald root: 0.240157
psi(0) at c/a = 3.72, units 1/a: -0.004690
psi_xx at elongated zero, units 1/a^3: 4.51681
psi_zz at elongated zero, units 1/a^3: -5.65963
background trace 4 pi a/c, units 1/a^3: 3.37399
T_zz closed form, units 1/a^3: -6.78429
T_zz direct lattice sum, units 1/a^3: -6.78420
cluster remainder ratio, size 0.04 a to 0.02 a: 12.891
cluster remainder ratio, size 0.02 a to 0.01 a: 15.257
cluster remainder ratio, size 0.01 a to 0.005 a: 15.816
example dopant spacing: 0.42 nm
example cell edge a: 1.26 nm
example cell height c: 4.693 nm
example total charge: 2 e
static permittivity (rough): 10
Coulomb constant e^2/(4 pi eps0): 1.43996 eV nm
energy unit e^2/(4 pi eps0 eps a): 114.283 meV
second moment along pair axis: 0.0882 e nm^2
screened traceless gradient, zz: -0.9767 V/nm^2
isotropic second-moment energy: 7.14 meV
quadrupole coupling, pair along z: -43.07 meV
quadrupole coupling, pair along x: 21.54 meV
second-order total, pair along z: -35.93 meV
second-order total, pair along x: 28.68 meV
full image energy, pair along z: -33.44 meV
full image energy, pair along x: 32.55 meV
false splitting x minus z, second order: 64.61 meV
false splitting x minus z, full kernel: 65.99 meV
thermal energy at 300 K: 25.85 meV
false population ratio z to x, 300 K: 12.8
equal-volume cube edge: 1.953 nm
equal-volume cube point-charge energy: -418.4 meV
point-charge energy at c/a = 3.72: -1.07 meV
3x3x11 cell c/a: 3.6667
3x3x11 cell point-charge energy: -13.84 meV
3x3x11 full energy, pair along z: -46.94 meV
3x3x11 full energy, pair along x: 18.71 meV
clamped-ion permittivity (rough): 3
full splitting, clamped ions: 220.0 meV
cavity factor on quadrupole, radial solver: 1.562
second-order splitting with cavity factor: 100.9 meV
elastic dipole (rough): 5 eV
elastic stiffness (rough): 300 GPa
elastic energy scale, dimensional, not an image sum: 6.7 meV
PASS
```
